APPEARANCE-POTENTIAL SIGNAL: MARGIN COMMENTS IN SIX PROBLEMS

Conventions. A hot cathode sends a constant electron current onto a metal sample. The Fermi level of the sample lies eV below that of the cathode, with e > 0 and V > 0. The binding energy E_B is the least energy that lifts a core electron to the sample's Fermi level. Energies x and y of final states are counted upward from that level, and n(x) is the density of empty states there, with n = 0 for x < 0. The sample is at zero temperature, the core level is sharp, the core hole leaves n unchanged, and the primary electron loses no energy before it meets the core electron. Y is the rate at which core holes form, and the signal is S = dY/dE. Since E below is linear in eV, dY/dV = eS.


COMMENT 1, beside "E = eV + φ_c − E_B"

Problem. The electron crosses two surfaces. Why does the work function φ_c of the cathode enter, but not the work function φ_s of the sample?

Solution. An electron that barely escapes from the cathode has the energy φ_c above the cathode's Fermi level, hence eV + φ_c above the sample's Fermi level. The vacuum level just outside the sample lies φ_s above the sample's Fermi level, so the electron arrives with kinetic energy eV + φ_c − φ_s. On entry its energy relative to the sample's Fermi level is this kinetic energy plus φ_s, and φ_s cancels:

(eV + φ_c − φ_s) + φ_s = eV + φ_c.

Lifting the core electron to the Fermi level costs E_B. What remains for the two electrons to share above the Fermi level is

E = eV + φ_c − E_B.

The threshold E = 0 therefore lies at V₀ = (E_B − φ_c)/e.


COMMENT 2, beside "Y is the self-convolution of n"

Problem. Two electrons end in empty states. Why does one integral remain, and where do its limits come from?

Solution. Fermi's golden rule with a constant matrix element gives a rate proportional to the number of final pairs per unit energy. Let N(E) be the weight of all pairs with x + y < E:

N(E) = ∫₀ᴱ dx n(x) ∫₀ᴱ⁻ˣ dy n(y).

Pairs per unit energy are dN/dE. The outer limit contributes nothing, because the inner integral vanishes at x = E. The inner limit contributes n(E − x). With a constant C,

Y(E) = C ∫₀ᴱ n(x) n(E − x) dx for E > 0, and Y = 0 for E < 0.

The lower limit says that the first electron needs an empty state, the upper limit that the second one does. The integral counts (x, y) and (y, x) separately. Counting each pair once halves the integral for every E, and C absorbs that factor.

Example: n = a + bx gives Y = C(a²E + abE² + b²E³/6).


COMMENT 3, beside "dY/dE = n(0)n(E) + ∫ n(x) n′(E − x) dx"

Problem. Derive the signal. Is the jump of n at the Fermi level part of n′? How does the signal start?

Solution. E stands in the upper limit and in the integrand. For n differentiable at x ≥ 0, with the one-sided derivative at 0, Leibniz's rule gives

S(E) = C [ n(0) n(E) + ∫₀ᴱ n(x) n′(E − x) dx ].

The first term comes from the upper limit, where the second electron sits at the Fermi level. It is the contribution of the jump. If n′ is instead made to include the jump as n(0)δ(x), the integral already holds this term, and writing it again would count it twice.

For constant n = a the integral vanishes and S = Ca² for E > 0: a step at threshold. For any such n the step height is Cn(0)².

If n is twice differentiable, a second derivative gives

dS/dE = C [ n(0) n′(E) + n(E) n′(0) + ∫₀ᴱ n(x) n″(E − x) dx ],

which tends to 2Cn(0)n′(0) as E → 0 from above. Relative to its starting value, the signal thus begins with twice the relative slope of n. Either electron can probe the slope while the other stays near the Fermi level.


COMMENT 4, beside "the signal shows the empty band"

Problem. Let n = a for 0 < x < w and n = b for x > w, with 0 < b < a. Find S and Y.

Solution. Inside the range of integration n′ is now −(a − b)δ(x − w). Comment 3 gives

S(E) = C [ a n(E) − (a − b) n(E − w) ].

Reading off the three ranges:

0 < E < w:    S = Ca²
w < E < 2w:   S = Ca(2b − a)
E > 2w:       S = Cb²

Integration from Y(0) = 0 gives, in the same order,

Y = Ca²E
Y = C[ a²w + a(2b − a)(E − w) ]
Y = C[ 2abw + b²(E − 2w) ]

A band of width w thus leaves marks at w and at 2w. For b < a/2 the signal is negative between them, and Y has a local maximum at E = w. A negative signal does not mean a negative density of states: it means that fewer pairs fit the energy sum as E grows.

The same result as a sum of unit steps θ is

S = C [ a²θ(E) − 2a(a − b)θ(E − w) + (a − b)²θ(E − 2w) ].


COMMENT 5, beside "the electrons start at the vacuum level of the cathode"

Problem. A hot cathode at temperature T also emits electrons with an excess energy ε > 0 above its vacuum level. What happens to a unit step?

Solution. Take Boltzmann occupation above the barrier, full transmission there, and collection of every emitted electron by the sample. The emitted flux carries the weight v_z dp_x dp_y dp_z. Here v_z dp_z is the element dε_z of normal energy, and dp_x dp_y is proportional to the element dε_t of transverse energy after integration over angle. Both energies are therefore distributed as exp(−ε/kT)/kT, where k is Boltzmann's constant. Their sum has the distribution

P(ε) = (kT)⁻² ∫₀^ε exp(−t/kT) exp(−(ε − t)/kT) dt = ε exp(−ε/kT)/(kT)²,

with mean 2kT.

Keep E = eV + φ_c − E_B for the electron with ε = 0. An electron with excess ε has E + ε to share. A unit step at E = 0 becomes the probability that ε exceeds −E:

G(E) = 1 for E ≥ 0,
G(E) = (1 + |E|/kT) exp(−|E|/kT) for E < 0.

The smearing is one-sided: the step is complete at E = 0, and its whole tail lies below. Half height falls at E = −u kT, where (1 + u) exp(−u) = 1/2, so u = 1.678.

For constant n = a the averaged yield at E ≥ 0 is Ca²(E + 2kT). Its straight line extrapolates to zero at E = −2kT, not at E = 0.


COMMENT 6, beside "Ti L₃ threshold, tungsten filament"

Problem. A titanium contact film faces a tungsten filament. Model the pair with an assumed L₃ binding energy of 454 eV, an assumed filament work function of 4.5 eV and an assumed filament temperature of 2200 K. For the empty states take the band of Comment 4 with an assumed width w = 3 eV and an assumed ratio b/a = 0.2. Include the L₃ level alone. At which biases do the features of the signal appear?

Solution. Comment 1 puts the nominal threshold at

V₀ = (E_B − φ_c)/e = 449.50 V.

The filament has kT = 0.190 eV, so the mean excess energy is 0.379 eV. Each step of Comment 4 is replaced by G:

S = C [ a²G(E) − 2a(a − b)G(E − w) + (a − b)²G(E − 2w) ].

Each step reaches half height at u kT = 0.318 eV below its nominal energy. The midpoints are:

Feature        Bias at midpoint     S/(Ca²) after the step
first rise     449.18 V             1
fall           452.18 V             −0.60
second rise    455.18 V             0.040

At the first midpoint the step at w enters with G = 4.6 × 10⁻⁷, and the step at 2w with a smaller value still. The signal there is S/(Ca²) = 0.500. At the midpoint of the fall it is 0.200, which is b/a, the mean of the levels on either side.

Two consequences follow for the model.

First, neighbouring midpoints are w/e = 3.00 V apart. Binding energy, work function and filament temperature shift all three midpoints together and drop out of the spacing.

Second, leaving out φ_c would place the threshold at V = E_B/e = 454 V. There E equals φ_c, which lies between w and 2w, and the signal is S/(Ca²) = −0.60. The bias taken for the onset would fall in the negative part of the signal.